\section*{Trimethylaluminium on silanol and silane: kinetic or thermodynamic selectivity?}

\section*{Question}

Trimethylaluminium, Al(CH$_3$)$_3$ or TMA, can attach to hydroxylated or hydrogen-terminated silicon by losing methane:
\begin{align}
\mathrm{Si{-}OH+Al(CH_3)_3}&\to\mathrm{Si{-}O{-}Al(CH_3)_2+CH_4},\\
\mathrm{Si{-}H+Al(CH_3)_3}&\to\mathrm{Si{-}Al(CH_3)_2+CH_4}.
\end{align}
The sites are modelled by the molecules H$_3$SiOH and SiH$_4$. A deposition pulse has temperature $T=500$ K ($kT=0.0431$ eV), TMA pressure $0.10$ Torr, duration $t=1.0$ s and an area $A=0.20$ nm$^2$ per site. Methane is present at the same pressure as TMA.

\begin{enumerate}
\item[(a)] Define the reaction and saddle energies, and set up their calculation. Show how a saddle is located and how the remaining energy error is estimated.
\item[(b)] Report the energies and interpret them.
\item[(c)] Derive the coverage reached in one pulse.
\item[(d)] Derive the equilibrium coverage. What changes if methane is swept away?
\item[(e)] Decide whether the preference for Si--OH is mainly kinetic or thermodynamic. State what the decision does not explain.
\item[(f)] Estimate the effect of tunnelling, and compare the model with a real surface.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) Energies and saddles}

All energies are electronic, without zero-point energy. With $M$ the site molecule, $P$ the product that keeps the aluminium and $\ddagger$ the saddle,
\begin{align}
\Delta E&=E(P)+E(\mathrm{CH_4})-E(M)-E(\mathrm{TMA}),\\
E^\ddagger&=E(\ddagger)-E(M)-E(\mathrm{TMA}).
\end{align}
Both are measured from separated reactants, so $E^\ddagger$ may be negative if the reactants first bind to each other.

Geometries are found at the Hartree--Fock (HF) level in the 3-21G basis, with CH$_3$AlH$_2$ standing for TMA. The two spectator hydrogens on Al are then replaced by methyl groups of standard shape. Final energies use second-order perturbation theory (MP2) with frozen cores. For real orbitals, occupied $i,j$ and empty $a,b$, with orbital energies $\varepsilon$,
\begin{equation}
E_{\rm MP2}=E_{\rm HF}+\sum_{ijab}
\frac{(ia|jb)\,[2(ia|jb)-(ib|ja)]}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b}.
\end{equation}
The reacting part carries the 6-31G* basis and the two spectator methyls carry 3-21G, in every species that contains them.

Near a geometry $x$, let $g_i$ be the gradient component along the $i$th eigenvector of the second-derivative matrix and $\lambda_i$ its eigenvalue. For a displacement $s_i$,
\begin{equation}
E(x+s)\simeq E(x)+\sum_i\left(g_is_i+\tfrac12\lambda_is_i^2\right).
\end{equation}
The stationary point satisfies $g_i+\lambda_is_i=0$, hence $s_i=-g_i/\lambda_i$. Substitution gives
\begin{equation}
E(x+s)-E(x)=\sum_i\left(-\frac{g_i^2}{\lambda_i}+\frac{g_i^2}{2\lambda_i}\right)
=-\sum_i\frac{g_i^2}{2\lambda_i}.
\end{equation}
A mode with $\lambda_i>0$ is followed downhill. The hydrogen-transfer mode has $\lambda_i<0$, and the same formula moves uphill along it. Since contributions of opposite sign could cancel, the error is estimated by
\begin{equation}
\delta E=\sum_i\frac{g_i^2}{2|\lambda_i|}.
\end{equation}
The largest value over all structures was 12.5 meV, before one last correction step. It was evaluated with approximate curvatures (a force-field guess updated during the search, with small eigenvalues raised to a floor), so it is only a rough indicator of convergence on the HF/3-21G model surface, and it says nothing about the error of that surface.

The curvature along the normalized transfer mode $v$ follows from a displaced energy. Expanding $E(x+dv)=E(x)+d\,g\cdot v+\frac12\lambda d^2$ and solving for $\lambda$,
\begin{equation}
\lambda\simeq\frac{2\,[E(x+dv)-E(x)-d\,g\cdot v]}{d^2}.
\end{equation}
It is negative for both saddles, and along $v$ one of the bonds X--H and H--C lengthens while the other shortens (X is O or Si). The searches kept a mirror plane and did not compute all curvatures. A distortion out of that plane could therefore still lower a saddle.

\subsection*{(b) The computed energies}

\begin{center}
\begin{tabular}{lrrr}
 & HF (eV) & MP2 (eV) & MP2 (kJ/mol)\\
$\Delta E$, Si--OH & $-2.16$ & $-2.17$ & $-209$\\
$\Delta E$, Si--H & $-0.17$ & $-0.20$ & $-20$\\
$E^\ddagger$, Si--OH & $0.39$ & $-0.23$ & $-22$\\
$E^\ddagger$, Si--H & $2.49$ & $1.73$ & $166$
\end{tabular}
\end{center}

In this basis both reactions release energy. On subtracting them, TMA and methane cancel, so the gap of 1.96 eV is the energy released by
\begin{equation}
\mathrm{H_3SiOH+H_3SiAl(CH_3)_2\to H_3SiOAl(CH_3)_2+SiH_4}.
\end{equation}

In the silanol saddle the distances are Al--O 0.182, O--H 0.121, H--C 0.147 and Al--C 0.223 nm. In the silane saddle they are Al--Si 0.277, Si--H 0.192, H--C 0.149 and Al--C 0.220 nm. In both, hydrogen lies between the atom it leaves and the methyl carbon. It is also near aluminium: Al--H is 0.188 nm in the silanol saddle and only 0.171 nm in the silane saddle, where a terminal Al--H bond measures about 0.159 nm. In the silane saddle the hydrogen is thus closer to Al than to Si.

Correlation hardly changes the reaction energies but lowers the saddles by 0.61 eV (Si--OH) and 0.77 eV (Si--H). The absolute saddle energies are thus sensitive to the method, and MP2 is not a converged reference. The gap between them is steadier: 2.10 eV in HF and 1.95 eV in MP2. Basis-set superposition error has not been removed; it tends to lower a saddle relative to separated reactants. On the CH$_3$AlH$_2$ model in 6-31G*, its counterpoise estimate at the MP2 level is 0.37 eV for the silanol saddle and 0.23 eV for the silane saddle. Applied in full, it would raise the tabulated values to about $+0.15$ and 1.95 eV. Spin-component-scaled MP2 raises them by 0.11 and 0.09 eV. The sign of the silanol $E^\ddagger$ is therefore not established, while the gap stays at 1.8 eV or more. Convergence with the size of the basis is not established either. An upward shift of about 0.2 eV would be enough to cancel the small energy release of the Si--H reaction.

The negative $E^\ddagger$ for silanol does not mean that there is no barrier. A path that climbs to a saddle lying below the reactants must first pass through a still lower well, here expected to be a complex in which oxygen binds to aluminium. That complex was not optimized; an unrelaxed guess on the CH$_3$AlH$_2$ model already lies 0.9 eV below the reactants in MP2 (0.7 eV with the counterpoise correction). Part (c) finds how deep it may be before leaving it towards the products takes longer than the pulse.

\subsection*{(c) Coverage after one pulse}

Let $m$ be the mass of TMA and $n=p/kT$ its number density. Suppose that an impact succeeds if the kinetic energy of motion normal to the surface exceeds $E^\ddagger\ge0$. With $v_*=\sqrt{2E^\ddagger/m}$, the successful flux is
\begin{align}
J&=n\sqrt{\frac{m}{2\pi kT}}\int_{v_*}^{\infty}v\,e^{-mv^2/2kT}\,dv\\
&=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}\,e^{-E^\ddagger/kT}
=\frac{p}{\sqrt{2\pi mkT}}\,e^{-E^\ddagger/kT}.
\end{align}
The integral follows from $d(e^{-mv^2/2kT})/dv=-(mv/kT)e^{-mv^2/2kT}$. The forward rate per free site is $k_f=AJ$. If $E^\ddagger<0$, every impact is counted and the exponential is replaced by one. This rate is generous because it ignores the orientation of the molecule, but it is not a rigorous upper bound: tunnelling, for example, is absent.

Each site receives $3.70\times10^4$ impacts per second. Therefore
\begin{equation}
k_f(\mathrm{OH})=3.7\times10^4\ \mathrm{s^{-1}},\qquad
k_f(\mathrm{H})=3.7\times10^4\,e^{-1.725/0.0431}\ \mathrm{s^{-1}}
\simeq1.5\times10^{-13}\ \mathrm{s^{-1}}.
\end{equation}

With a reverse rate $k_r$, the coverage $\theta$ of reacted sites obeys
\begin{equation}
\dot\theta=k_f(1-\theta)-k_r\theta .
\end{equation}
Setting $\dot\theta=0$ gives $\theta_{\rm eq}=k_f/(k_f+k_r)$. The deviation $\theta-\theta_{\rm eq}$ decays at the rate $k_f+k_r$, so for an initially bare surface
\begin{equation}
\theta(t)=\theta_{\rm eq}\left[1-e^{-(k_f+k_r)t}\right].
\end{equation}
Dropping the loss term can only raise the coverage, hence $\theta(t)\le1-e^{-k_ft}$. After 1 s this limit is $1.5\times10^{-13}$ for Si--H and practically 1 for Si--OH. Reversal does not spoil the silanol value, since part (d) gives $\theta_{\rm eq}\simeq1$ there.

A stricter prefactor comes from transition-state theory. The six translations and rotations of TMA are taken to become the reaction coordinate and five soft vibrations, each taken at 100 cm$^{-1}$; all other vibrations are taken as unchanged. Let $q_{\rm TMA}$ be the translational partition function per volume times the rotational one, and $q_s=(1-e^{-h\nu/kT})^{-1}$. Then
\begin{equation}
k_f=\frac{kT}{h}\,n\,\frac{q_s^5}{q_{\rm TMA}}\,e^{-E^\ddagger/kT}
=\frac{p}{h}\,\frac{q_s^5}{q_{\rm TMA}}\,e^{-E^\ddagger/kT}.
\end{equation}
The factor before the exponential is $0.20$ s$^{-1}$, about $2\times10^5$ times smaller than the impact rate. Since the unstable mode is the hydrogen transfer and not a motion of TMA as a whole, a sixth soft vibration could be counted instead; it would multiply this factor and the rates below by $q_s=4.0$. The rates become 37 s$^{-1}$ for Si--OH and $8\times10^{-19}$ s$^{-1}$ for Si--H. With the tabulated MP2 value silanol still reacts fully within the pulse, but now only because its saddle lies below the reactants. With the HF saddle energy it would not: $0.20\,e^{-0.389/0.0431}\simeq2\times10^{-5}$ s$^{-1}$. A coverage of 0.95 requires $E^\ddagger<-0.12$ eV, a margin smaller than the counterpoise correction of part (b). At $+0.15$ eV this prefactor gives only $6\times10^{-3}$ s$^{-1}$, whereas the impact rate still gives about $10^3$ s$^{-1}$. Full reaction of silanol is thus secure only with the impact rate.

If TMA is trapped in the silanol complex, it crosses the inner barrier $B$ at a rate of about $(kT/h)e^{-B/kT}$. This exceeds $1/t$ if
\begin{equation}
B<kT\ln\frac{kT\,t}{h}=1.29\ \mathrm{eV}.
\end{equation}
For a complex of depth $D$ below the reactants, $B=E^\ddagger+D$. The crossing time is shorter than the pulse if $D<1.29+0.23\simeq1.52$ eV; at that limit the coverage is about 0.6. If the complex keeps six soft modes against five in the saddle, the crossing rate is divided by $q_s$ and the limit falls by $kT\ln4.0=0.06$ eV. The rate of 37 s$^{-1}$ presumes a mostly empty complex; it holds at $D=1.0$ eV and is halved at 1.3 eV.

\subsection*{(d) Equilibrium coverage}

For an ideal gas $g$ with electronic energy $E_g$ and external partition function $q_g$ per volume,
\begin{equation}
\mu_g=E_g-kT\ln\frac{q_g\,kT}{p_g}.
\end{equation}
Reacting one site consumes a TMA molecule and releases methane. For independent sites, with vibrational changes neglected,
\begin{align}
\frac{\theta_{\rm eq}}{1-\theta_{\rm eq}}
&=\exp\!\left[-\frac{E(P)-E(M)-\mu_{\rm TMA}+\mu_{\rm CH_4}}{kT}\right]\\
&=e^{-\Delta E/kT}\,\frac{q_{\rm CH_4}}{q_{\rm TMA}}\,
\frac{p_{\rm TMA}}{p_{\rm CH_4}}\equiv x .
\end{align}
Hence $\theta_{\rm eq}=x/(1+x)$. Compared with methane, TMA is heavier, has larger moments of inertia and has a smaller rotational symmetry number (3 against 12), so exchanging one for the other costs external free energy:
\begin{equation}
kT\ln\frac{q_{\rm TMA}}{q_{\rm CH_4}}=0.396\ \mathrm{eV}.
\end{equation}
This charge omits all vibrational terms, and they act in both directions. The attached group receives no credit for its new soft motions, but TMA also loses a methyl rotor, and for Si--H the zero-point energy rises by about 0.07 eV (scaled HF/3-21G frequencies of the CH$_3$AlH$_2$ model). The sign of the net correction is not established here.

At equal pressures, Si--H has
\begin{equation}
x=\exp\!\left[-\frac{-0.204+0.396}{0.0431}\right]\simeq0.012,
\qquad\theta_{\rm eq}\simeq0.011 .
\end{equation}
For Si--OH the exponent is $(2.166-0.396)/0.0431\simeq41$, so $\theta_{\rm eq}$ is practically 1. The Si--H reaction is thus downhill in energy but, with the full entropy charge, uphill in free energy.

Its equilibrium coverage depends strongly on the conditions. Sweeping methane down to one hundredth of the TMA pressure multiplies $x$ by 100, giving $x\simeq1.2$ and $\theta_{\rm eq}\simeq0.5$. If new soft modes instead cancelled the whole entropy charge at equal pressures, then $x=e^{0.204/0.0431}\simeq114$ and $\theta_{\rm eq}\simeq0.99$. This is an extreme case: at $kT\ln q_s=0.06$ eV per mode it would take six to seven more modes at 100 cm$^{-1}$ in the products than in the reactants. The result is also sensitive to the computed energy: if $\Delta E$ were 0.17 eV higher, the equal-pressure value would fall from 0.011 to about $2\times10^{-4}$. The model does not fix which of these values applies to a real surface.

\subsection*{(e) The decision}

Of the cases considered, take the one least favourable to a kinetic explanation: full entropy charge, equal pressures and the generous impact rate. Equilibrium alone would leave Si--H with a coverage of 0.011, about two decades below silanol. The pulse leaves it at $1.5\times10^{-13}$, a further 10.9 decades lower. In this model the preference is therefore mainly kinetic, with a smaller thermodynamic contribution whose size depends on methane removal and surface entropy. If $\Delta E$ for Si--H were 0.17 eV higher and its saddle 0.09 eV lower, the two contributions would become about 3.6 and 8.3 decades, and the order would be kept.

An exchange of barriers illustrates this. Give Si--H the silanol barrier while holding its reaction energy fixed. Then $k_ft=3.7\times10^4$, equilibrium is reached within the pulse, and the coverage rises to 0.011. The exchange is only bookkeeping: it puts the saddle 0.02 eV below the separated products, and with the impact rate it implies $k_r\simeq3\times10^6$ s$^{-1}$, above the methane impact rate of $8\times10^4$ s$^{-1}$. With the transition-state rate of 37 s$^{-1}$ the implied $k_r$ is about $3\times10^3$ s$^{-1}$ and equilibrium is still reached within the pulse. Giving Si--H a more negative reaction energy with its own barrier held fixed would not help, because $\theta(t)\le1-e^{-k_ft}$ contains no reaction energy.

To remove the shortfall, the Si--H saddle would have to fall by
\begin{equation}
10.9\,(\ln10)\,kT\simeq1.1\ \mathrm{eV},
\end{equation}
from 1.73 to about 0.64 eV. This exceeds the 0.77 eV shift between HF and MP2, although that shift is not an error bar.

Kinetic control also has a time limit. Since $k_f+k_r=k_f/\theta_{\rm eq}$, Si--H approaches equilibrium in about $0.0114/(1.51\times10^{-13}\ \mathrm{s^{-1}})\simeq8\times10^{10}$ s, far beyond any process time.

The decision concerns what limits the coverage, not why the barriers differ. Measured from the products, the reverse barriers $E^\ddagger-\Delta E$ are
\begin{equation}
-0.225+2.166=1.94\ \mathrm{eV},\qquad
1.725+0.204=1.93\ \mathrm{eV}.
\end{equation}
They are nearly equal, so the forward barrier gap (1.95 eV) almost matches the reaction-energy gap (1.96 eV). The stronger driving force on silanol may contribute to its lower barrier, but two reactions cannot establish such a rule. Kinetic control and a thermodynamic origin of the barrier gap are compatible.

\subsection*{(f) Tunnelling and the real surface}

Near its top, treat the barrier as an inverted parabola of angular frequency $\omega$. The transmission at energy $\epsilon$ above the top is $[1+e^{-2\pi\epsilon/\hbar\omega}]^{-1}$. Write $y=\epsilon/kT$, $u=\hbar\omega/kT$ and $a=2\pi/u$. Relative to classical crossing, the thermal rate is multiplied by
\begin{equation}
\kappa=\int_{-\infty}^{\infty}\frac{e^{-y}\,dy}{1+e^{-ay}}
=\frac1a\int_0^\infty\frac{z^{1/a-1}}{1+z}\,dz
=\frac{\pi/a}{\sin(\pi/a)}=\frac{u/2}{\sin(u/2)}
\simeq1+\frac{u^2}{24},
\end{equation}
where $z=e^{-ay}$. The integral converges for $u<2\pi$. The frequency is estimated from the curvature $\lambda<0$ along the normalized transfer mode $v$ of part (a). If atom $k$ has mass $m_k$ and its part of the mode is $v_k$, a displacement $sv$ has kinetic energy $\frac12M\dot s^2$ with $M=\sum_km_k|v_k|^2$, so $\omega\simeq\sqrt{-\lambda/M}$. The true unstable mode makes $-\lambda/M$ as large as possible, so this estimate tends to be low. The resulting wavenumbers, 982 cm$^{-1}$ for Si--OH and 938 cm$^{-1}$ for Si--H, correspond to $u=2.83$ and $2.70$. The closed form then gives $\kappa=1.43$ and $1.38$; the truncated series, listed in the output, gives about 1.3 and is too low at such $u$. A factor of this size does not affect a shortfall of 10.9 decades.

The temperature, pressure and pulse length are chosen inputs and do not describe a particular process. Five sites per nm$^2$ is a rough value for well-hydroxylated silica; heating lowers it. The model also assumes a perfect hydrogen-terminated surface. If a fraction $10^{-4}$ of its sites were hydroxylated, those sites alone would give a coverage of $10^{-4}$, almost nine decades above the model value. The number $1.5\times10^{-13}$ therefore describes a reaction channel and does not predict the selectivity of a wafer. Lattice strain, neighbouring sites and the competing exchange of CH$_3$ for H, which releases no methane, are also absent. Neither the barrier nor the energy of that exchange was computed. If its barrier is lower and it is not strongly uphill, it could attach carbon to silicon even where methane elimination is frozen. The numerical output lists the values of the main calculation. The supplementary estimates on the CH$_3$AlH$_2$ model (counterpoise, spin-component scaling, unrelaxed complex and zero-point energy) are not included in it.

\section*{Calculated quantities}
\begin{verbatim}
saddle search with X = O: 2 steps, residual 12.5 meV, clock 16.6 s; coordinates in nm:
  Al 0.0037 -0.0066 0.0000; O 0.1858 -0.0055 0.0000; C 0.0457 0.2121 0.0000
  H 0.1508 0.1098 -0.0000; H -0.0589 -0.0531 0.1396; H -0.0589 -0.0531 -0.1396
  H -0.0632 0.2240 0.0000; H 0.0787 0.2671 0.0882; H 0.0787 0.2671 -0.0882
  Si 0.3230 -0.1043 0.0000; H 0.2747 -0.2450 -0.0000; H 0.4055 -0.0815 -0.1210
  H 0.4055 -0.0815 0.1210
saddle search with X = Si: 4 steps, residual 6.4 meV, clock 24.4 s; coordinates in nm:
  Al -0.0056 0.0044 -0.0000; Si 0.2706 -0.0138 -0.0000; C 0.0254 0.2225 -0.0000
  H 0.1265 0.1135 0.0000; H -0.0501 -0.0422 0.1451; H -0.0501 -0.0422 -0.1451
  H -0.0815 0.2445 -0.0000; H 0.0673 0.2689 0.0886; H 0.0673 0.2689 -0.0886
  H 0.2775 -0.1627 -0.0000; H 0.3428 0.0346 -0.1213; H 0.3428 0.0346 0.1213
geometries finished, clock 30.7 s
energies relative to separated reactants
reaction energy Si-OH: HF -2.161 eV, MP2 -2.166 eV
reaction energy Si-H: HF -0.170 eV, MP2 -0.204 eV
saddle energy Si-OH: HF 0.389 eV, MP2 -0.225 eV
saddle energy Si-H: HF 2.493 eV, MP2 1.725 eV
MP2 reaction-energy gap (Si-H minus Si-OH): 1.962 eV
MP2 saddle-energy gap (Si-H minus Si-OH): 1.950 eV
saddle Si-OH: Al-X 0.1821, X-H 0.1206, H-C 0.1466, Al-C 0.2227 nm
saddle Si-OH imaginary wavenumber, estimate: 982 cm^-1
Wigner tunnelling factor Si-OH: 1.33
saddle Si-H: Al-X 0.2768, X-H 0.1923, H-C 0.1487, Al-C 0.2203 nm
saddle Si-H imaginary wavenumber, estimate: 938 cm^-1
Wigner tunnelling factor Si-H: 1.30
largest residual before last correction step: 12.5 meV
fitting error in silanol geometry energy: 0.03 meV
fitting error in silanol MP2 energy: 5.55 meV
temperature: 500 K
thermal energy kT: 0.0431 eV
TMA pressure: 0.10 Torr
pulse length: 1.0 s
area per site: 0.20 nm^2
methane/TMA pressure ratio: 1.0
assumed soft-mode wavenumber: 100 cm^-1
TMA hits per site: 3.701e+04 s^-1
TST prefactor per site: 2.007e-01 s^-1
fastest rate Si-OH: 3.701e+04 s^-1
fastest rate Si-H: 1.509e-13 s^-1
TST rate Si-OH: 3.710e+01 s^-1
TST rate Si-H: 8.188e-19 s^-1
largest inner barrier crossed within the pulse: 1.292 eV
greatest harmless depth of silanol adduct: 1.516 eV
pulse coverage Si-OH, fastest rate: 1.000e+00
pulse coverage Si-H, fastest rate: 1.509e-13
pulse coverage Si-OH, TST rate: 1.000e+00
pulse coverage Si-H, TST rate: 8.188e-19
external-entropy cost charged to products: 0.396 eV
equilibrium coverage Si-OH: 1.000e+00
equilibrium coverage Si-H: 1.138e-02
Si-H shortfall below equilibrium: 10.9 decades
Si-H coverage if it had the silanol barrier: 1.138e-02
\end{verbatim}
